# Margin comments on isostatic coordination: are the bonds independent?

**Model and conventions.** The example is a model of a crystalline silica bilayer projected on its plane. Sites stand for oxygen atoms, and each triangle joins three oxygens around a silicon. The triangles are equilateral, share corners and form a kagome lattice, with a spring on every triangle edge. The springs are unstressed, act along their length and are treated to first order in displacements. There are $N$ sites in $d$ dimensions and $N_c$ springs, so the mean coordination is $z=2N_c/N$. Periodic boundaries with a fixed cell are used, so the rigid-body motions are the $d$ translations. "Rigid" means that no other motion leaves all springs unstretched.

---

**"Degrees of freedom minus constraints."** *What is being subtracted?*

A spring from site $i$ to site $j$ with unit vector $\mathbf n$ is stretched by $\mathbf n\cdot(\mathbf u_j-\mathbf u_i)$. Collecting all springs gives $\mathbf e=C\mathbf u$, where the compatibility matrix $C$ has $N_c$ rows and $dN$ columns. Two null spaces belong to it:

- Solutions of $C\mathbf u=0$ are zero modes. Their number is $N_0$, translations included.
- Solutions of $C^{T}\mathbf t=0$ are sets of tensions that balance at every site. Their number is $N_{ss}$, the number of states of self stress.

Row rank equals column rank, so $dN-N_0=N_c-N_{ss}$, or

$$N_0-N_{ss}=dN-N_c .$$

This is the Maxwell–Calladine theorem. Nothing has been assumed about the positions of the sites.

---

**"Hence the network is rigid at $z=2d$."** *Which half of this follows?*

If the network is rigid, then $N_0=d$ and $N_c=dN-d+N_{ss}$. Since $N_{ss}\ge 0$,

$$z\ \ge\ 2d-\frac{2d}{N}.$$

So rigidity implies the bound. The converse, that a network which reaches the bound is rigid, needs another premise: **the bonds are independent**. No spring may be spent on a distance that the other springs already fix. In the language of the theorem, $N_{ss}=0$ up to the point where $N_0$ has fallen to $d$. This is the assumption examined here.

At $z=2d$ itself, $N_c=dN$ and the theorem reads $N_0=N_{ss}$. The translations then force $N_{ss}\ge d$. The best case at this coordination is therefore $N_{ss}=d$, and every further state of self stress comes with one floppy mode.

---

**"Redundant bonds shift the threshold."** *By how much?*

Let a network have $N_{ss}=S$. Its number of floppy modes, meaning zero modes other than translations, is

$$F=N_0-d=dN-N_c-d+S .$$

How many springs must be added to make it rigid?

*At least $F$.* One new spring adds one row to $C$, which lowers $N_0$ by at most one.

*No more than $F$, if springs of any length are allowed.* A floppy mode has two sites with $\mathbf u_i\neq\mathbf u_j$. The vectors from $i$ to the periodic images of $j$ span all $d$ dimensions, so at least one of them is not perpendicular to the nonzero vector $\mathbf u_j-\mathbf u_i$. A spring along that vector is stretched by the mode, and $N_0$ drops by one. Repeat this until only translations remain.

The smallest coordination that makes the network rigid while keeping its original springs is thus $z_r=2(N_c+F)/N$. Inserting $F$ gives

$$z_r=2d-\frac{2d}{N}+\frac{2S}{N}.$$

The last term is the correction for dropping independence. It is of order $1/N$ if $S$ stays bounded as $N$ grows. If $S$ grows with the system, the correction is larger than that.

---

**"The kagome lattice has $z=4$ and is isostatic."** *How many redundant bonds does it hide?*

Take $L\times L$ cells with three sites each. Then $N=3L^2$ and $N_c=6L^2$, so $z=4=2d$ and $dN-N_c=0$. The count by itself shows no surplus and no deficit.

Now look at the geometry. The springs line up in straight filaments along three directions, with $L$ closed filaments in each direction. Every site is the crossing of two filaments.

Let $\mathbf e_f$ be the unit vector along filament $f$. An unstretched spring between neighbours on $f$ requires $\mathbf e_f\cdot\mathbf u$ to be the same at both ends. Following the filament around, $\mathbf e_f\cdot\mathbf u$ has one common value $c_f$ at all its sites.

Conversely, choose the $3L$ numbers $c_f$ freely. At each site two of them prescribe the components of $\mathbf u$ along two non-parallel directions, and this fixes $\mathbf u$ uniquely. All springs remain unstretched. Zero modes and sets $\{c_f\}$ therefore correspond one to one:

$$N_0=3L,\qquad N_{ss}=3L,\qquad F=3L-2 .$$

The second equality follows from the index theorem. It can also be seen directly: a uniform tension along one filament pulls equally in opposite directions at each of its sites, and different filaments have no spring in common.

To picture one mode, set a single $c_f$ to 1 and the rest to 0. The sites of that filament advance along it, each also moving sideways so as to stay perpendicular to the second filament through it. All other sites stay at rest.

---

**"Up to terms of order $1/N$."** *Does this phrase survive?*

With $d=2$, $N=3L^2$ and $S=3L$,

$$z_r=4-\frac{4}{3L^2}+\frac{2}{L}.$$

The correction is $2/L=2\sqrt{3/N}$. It falls as $N^{-1/2}$, whereas the translation term falls as $1/N$. The ratio of the two is $3L/2$. For assumed patches of 10, 20 and 40 cells along each side:

| $L$ | $N$ | $F$ | translation term $4/N$ | correction $2S/N$ | $z_r$ |
|---|---|---|---|---|---|
| 10 | 300 | 28 | 0.01333 | 0.200 | 4.187 |
| 20 | 1200 | 58 | 0.00333 | 0.100 | 4.097 |
| 40 | 4800 | 118 | 0.00083 | 0.050 | 4.049 |

In the middle row the correction is 2.5 percent of $2d$ and 30 times the translation term.

Two limits must be kept apart. As $L\to\infty$, $z_r\to4$, so the threshold per site returns to $2d$. The number of floppy modes at $z=4$, however, grows without bound as $3L-2$.

A case small enough to list is $L=2$, where $F=4$. Name the corners of an upright triangle $A$ (lower left), $B$ (lower right) and $C$ (top), and let $\mathbf a_1$, $\mathbf a_2$ be the lattice vectors along $AB$ and $AC$. Add in each of the four cells a spring from $B$ to the site $A$ of the cell displaced by $\mathbf a_1+\mathbf a_2$. These four springs leave the two translations as the only zero modes.

---

**"For generic positions."** *What does genericity do here?*

Keep every connection and bend the filaments. Turn the upright triangles by $+\alpha$ and the inverted ones by $-\alpha$, with $0<\alpha<\pi/3$, and let the cell shrink so that the corners still meet. Take the edge length as 1, and let $\mathbf e_1,\mathbf e_2,\mathbf e_3$ be the directions of $AB$, $AC$, $BC$ before the turn. After it, the edges of upright triangles are $\mathbf p_i$ ($\mathbf e_i$ turned by $+\alpha$) and those of inverted triangles are $\mathbf m_i$ ($\mathbf e_i$ turned by $-\alpha$).

Consider a wave that multiplies displacements by $x=e^{i\theta_1}$ per step $\mathbf a_1$ and by $y=e^{i\theta_2}$ per step $\mathbf a_2$. Set $w=y/x=e^{i\theta_3}$, so $\theta_3=\theta_2-\theta_1$. An upright triangle with unstretched edges moves as a rigid body:

$$\mathbf u_A=\mathbf v,\quad \mathbf u_B=\mathbf v+\omega J\mathbf p_1,\quad \mathbf u_C=\mathbf v+\omega J\mathbf p_2,$$

where $J$ is a counterclockwise quarter turn. The edges of the inverted triangles must satisfy

$$\mathbf m_1\cdot(x\mathbf u_A-\mathbf u_B)=\mathbf m_2\cdot(y\mathbf u_A-\mathbf u_C)=\mathbf m_3\cdot(w\mathbf u_B-\mathbf u_C)=0 .$$

Because $\mathbf p_i$ is $\mathbf m_i$ turned by $2\alpha$, $\mathbf m_i\cdot J\mathbf p_i=-\sin2\alpha$. The three conditions become

$$(x-1)\,\mathbf m_1\cdot\mathbf v+\omega\sin2\alpha=0,$$
$$(y-1)\,\mathbf m_2\cdot\mathbf v+\omega\sin2\alpha=0,$$
$$(w-1)\,\mathbf m_3\cdot\mathbf v+\omega\left[\tfrac{\sqrt3}{2}(w-1)\cos2\alpha+\tfrac12(w+1)\sin2\alpha\right]=0 .$$

Write $\sigma_i=\sin(\theta_i/2)$. Expanding the determinant $D$ of this system in $(v_x,v_y,\omega)$ and using $\sigma_3^2+\sigma_1\sigma_2\cos(\theta_3/2)=\tfrac12(\sigma_1^2+\sigma_2^2+\sigma_3^2)$ gives

$$D=-\sqrt3\,e^{i\theta_2}\left[\sin2\alpha\,(\sigma_1^2+\sigma_2^2+\sigma_3^2)+2\sqrt3\,i\cos2\alpha\;\sigma_1\sigma_2\sigma_3\right].$$

The real part of the bracket is positive unless $x=y=1$. In that uniform case the conditions reduce to $\omega=0$ with $\mathbf v$ free. Hence $N_0=N_{ss}=2$ and $F=0$, and the formula for $z_r$ returns exactly 4.

The straight and the bent network have the same $N$, $N_c$ and $z$. Yet $S$ is $3L$ in one and 2 in the other. The correction thus depends on the positions of the sites, which no count of neighbours contains.

---

**"Frictional grains need only $z\ge d+1$."** *Is this bound safer?*

Let $N_b$ rigid bodies have $z_b$ contacts each on average. A body has $d(d+1)/2$ motions, and a contact that neither slides nor opens, but lets the bodies roll or pivot, blocks $d$ relative components. The index theorem with $N_0=d$ then requires

$$\frac{d\,z_bN_b}{2}\ \ge\ \frac{d(d+1)}{2}N_b-d\quad\Longrightarrow\quad z_b\ge d+1-\frac{2}{N_b}.$$

Read the kagome triangles as such bodies and their shared corners as contacts. Each triangle meets three others, so $z_b=3=d+1$. Triangles with unstretched edges move as rigid bodies, so the zero modes are those found above, and the straight network keeps its $3L-2$ floppy modes. This bound, too, is necessary for rigidity, and it becomes sufficient once the contact constraints are known to be independent.